# Why Pearson IV Implant Tails Are Algebraic, and Which Moments Exist: a program that tests the result

```python
"""
Result under test: a Pearson IV density f(s) obeys
    f'/f = (s - a) / (b0 + a s + b2 s^2),   b2 < 0, no real root below,
so f falls as |s|^(-p), p = -1/b2, and the absolute moment of order m
is finite only for m < p - 1.  For skewness -0.5, kurtosis 4: p - 1 = 14.2.
s = (depth - projected range) / straggle; kurtosis of a Gaussian is 3.
The example uses rough parameters for 40 keV boron in silicon.
"""
import numpy as np
from scipy import constants as const, stats
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar


def coefficients(skew, kurt):
    scale = 10 * kurt - 12 * skew**2 - 18
    a = -skew * (kurt + 3) / scale
    b0 = -(4 * kurt - 3 * skew**2) / scale
    b2 = -(2 * kurt - 3 * skew**2 - 6) / scale
    return a, b0, b2


class PearsonIV:
    def __init__(self, skew, kurt):
        self.a, self.b0, self.b2 = coefficients(skew, kurt)
        disc = 4 * self.b0 * self.b2 - self.a**2
        assert disc > 0 and self.b2 < 0
        self.q = np.sqrt(disc)
        self.G = (self.a / self.b2 + 2 * self.a) / self.q
        self.p = -1 / self.b2
        self.log_norm = 0.0
        self.log_norm = np.log(self.part(0, 1) + self.part(0, -1))

    def slope(self, s):
        return (s - self.a) / (self.b0 + self.a * s + self.b2 * s**2)

    def logf(self, s):
        D = self.b0 + self.a * s + self.b2 * s**2
        angle = np.arctan((2 * self.b2 * s + self.a) / self.q)
        return np.log(-D) / (2 * self.b2) - self.G * angle - self.log_norm

    def part(self, order, side, lo=1e-15, hi=1e108):
        """Integral of |s|^order f over lo < side*s < hi, on a log grid."""
        t = np.linspace(np.log(lo), np.log(hi), 200001)
        values = np.exp(self.logf(side * np.exp(t)) + (order + 1) * t)
        return trapezoid(values, t)

    def moment(self, order):
        return self.part(order, 1) + (-1)**order * self.part(order, -1)


# Coefficients reproduce the requested moments, for several shapes
for skew, kurt in [(-0.5, 4.0), (-0.5, 5.0), (0.3, 3.5)]:
    trial = PearsonIV(skew, kurt)
    found = [trial.moment(n) for n in (1, 2, 3, 4)]
    assert np.allclose(found, [0, 1, skew, kurt], atol=2e-5)
    limit = 4 + (12 + 3 * skew**2) / (2 * kurt - 3 * skew**2 - 6)
    first = trial.part(15, -1, 1e6, 1e7)
    second = trial.part(15, -1, 1e7, 1e8)
    assert abs(np.log10(second / first) - (15 - limit)) < 1e-3

skew, kurt = -0.5, 4.0
f = PearsonIV(skew, kurt)
a, b0, b2, p = f.a, f.b0, f.b2, f.p
order_limit = p - 1


# Closed density against direct quadrature of the differential equation
def log_change(s):
    return quad(lambda t: f.slope(np.sinh(t)) * np.cosh(t),
                0, np.arcsinh(s), epsabs=1e-10, limit=500)[0]


for s in (-20.0, -3.0, 2.0, 6.0, 50.0):
    assert abs(log_change(s) - (f.logf(s) - f.logf(0.0))) < 1e-7
log_tail_ratio = log_change(1e7) - log_change(-1e7)
assert abs(log_tail_ratio - np.pi * f.G) < 1e-4

# Moment recurrence against quadrature, up to the last finite integer order
M = [1.0, 0.0]
for n in range(1, 14):
    M.append((-n * a * M[n] - n * b0 * M[n - 1]) / (1 + (n + 2) * b2))
for n in range(2, 15):
    assert abs(M[n] / f.moment(n) - 1) < 1e-4

# At the limiting order each decade adds the same amount, on either side
amplitude = {}
for side in (1, -1):
    amplitude[side] = np.exp(np.log(-b2) / (2 * b2)
                             + side * f.G * np.pi / 2 - f.log_norm)
    for lo in (1e6, 1e8):
        gain = f.part(order_limit, side, lo, 10 * lo)
        assert abs(gain / (amplitude[side] * np.log(10)) - 1) < 1e-3
decade_growth = f.part(15, 1, 1e7, 1e8) / f.part(15, 1, 1e6, 1e7)
assert abs(decade_growth / 10**(15 - order_limit) - 1) < 1e-3
far_share = (sum(f.part(14, side, 1e3) for side in (1, -1))
             / sum(f.part(14, side) for side in (1, -1)))

# Linear denominator: mirrored gamma density, exponential shallow tail
a3, b03, b23 = coefficients(skew, 3 + 1.5 * skew**2)
assert abs(b23) < 1e-14
gamma = stats.gamma(4 / skew**2, scale=abs(skew) / 2)
mean_gamma = gamma.mean()
for s in (-5.0, -1000.0):
    h = 1e-3
    gamma_slope = (gamma.logpdf(mean_gamma - s - h)
                   - gamma.logpdf(mean_gamma - s + h)) / (2 * h)
    assert abs(gamma_slope - (s - a3) / (b03 + a3 * s)) < 1e-5
assert abs(gamma_slope * a3 - 1) < 0.01

# Quadratic denominator of the other sign: bounded beta density
a1, b01, b21 = coefficients(skew, 3.0)
left, right = np.sort(np.roots([b21, a1, b01]).real)
power_left = (left - a1) / (b21 * (left - right))
power_right = (right - a1) / (b21 * (right - left))
beta_moments = stats.beta.stats(power_left + 1, power_right + 1, loc=left,
                                scale=right - left, moments="mvsk")
assert b21 > 0 and left < 0 < right
assert np.allclose(np.array(beta_moments, float), [0, 1, skew, 0], atol=1e-9)

# Shortest decay length on the deep side
C = -(b0 + a * a + b2 * a * a)
s_min = a + np.sqrt(-C / b2)
L_min = 2 * np.sqrt(-C * b2) - a * (1 + 2 * b2)


def numeric_decay(s, h=1e-4):
    return -2 * h / (f.logf(s + h) - f.logf(s - h))


search = minimize_scalar(numeric_decay, bounds=(1, 10), method="bounded")
assert abs(search.x - s_min) < 1e-2 and abs(search.fun - L_min) < 1e-6
excess_10 = np.exp(f.logf(10.0) - f.logf(s_min) + (10 - s_min) / L_min)
assert excess_10 > 1

# Example: rough implant parameters
energy_keV, Rp, width, dose, background = 40.0, 140.0, 50.0, 1e14, 1e15
nm_to_cm = 1e-7


def conc(depth):
    return dose / (width * nm_to_cm) * np.exp(f.logf((depth - Rp) / width))


def meeting_depth(profile):
    return brentq(lambda x: np.log(profile(x) / background),
                  Rp + width, Rp + 20 * width)


# Depth ceiling from electronic stopping alone (Lindhard-Scharff)
Z1, Z2, mass_u, lattice_nm = 5, 14, 11.009, 0.543
density = 8 / lattice_nm**3
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
v0 = const.alpha * const.c


def stopping(E_eV):
    v = np.sqrt(2 * E_eV * const.e / (mass_u * const.atomic_mass))
    charge = Z1**(1 / 6) * Z1 * Z2 / (Z1**(2 / 3) + Z2**(2 / 3))**1.5
    return density * 8 * np.pi * coulomb * bohr * charge * v / v0


E0 = energy_keV * 1e3
ceiling = 2 * E0 / stopping(E0)
path = quad(lambda E: 1 / stopping(E), 0, E0)[0]
assert abs(path / ceiling - 1) < 1e-6
s_surface, s_ceiling = -Rp / width, (ceiling - Rp) / width
lost = f.part(0, -1, -s_surface)
fourth_lost = f.part(4, -1, -s_surface) / kurt
ions_beyond = dose * f.part(0, 1, s_ceiling)
deep4 = f.part(4, 1, s_ceiling) / f.part(4, 1)
deep14 = f.part(14, 1, s_ceiling) / f.part(14, 1)

# Moments of the part that lies between surface and ceiling
grid = np.linspace(s_surface, s_ceiling, 100001)
weight = np.exp(f.logf(grid))
weight /= trapezoid(weight, grid)
mean_cut = trapezoid(grid * weight, grid)
var_cut, third_cut, fourth_cut = [
    trapezoid((grid - mean_cut)**n * weight, grid) for n in (2, 3, 4)]

# Rough channelled component and rough annealing spreads
channel_fraction, channel_length = 0.03, 60.0


def channelled(depth):
    return (channel_fraction * dose / (channel_length * nm_to_cm)
            * np.exp(-(depth - Rp) / channel_length))


def with_channel(depth):
    return (1 - channel_fraction) * conc(depth) + channelled(depth)


def blurred(depth, spread):
    z = np.linspace(-10, 10, 4001)
    return trapezoid(conc(depth - spread * z) * stats.norm.pdf(z), z)


diffusivity, anneal_time, enhanced_spread = 1.5e-14, 10.0, 20.0
spread = np.sqrt(2 * diffusivity * anneal_time) / nm_to_cm
far_depth = Rp + 1e4 * width
assert abs(blurred(far_depth, enhanced_spread) / conc(far_depth) - 1) < 1e-4
x_plain = meeting_depth(conc)
x_channel = meeting_depth(with_channel)
x_anneal = meeting_depth(lambda x: blurred(x, spread))
x_enhanced = meeting_depth(lambda x: blurred(x, enhanced_spread))

print(f"skewness {skew}, kurtosis {kurt} (dimensionless)")
print(f"a = {a:.5f}, b0 = {b0:.5f}, b2 = {b2:.6f} (straggle units)")
print(f"q = {f.q:.5f}, G = {f.G:.4f} (dimensionless)")
print(f"tail exponent p = {p:.4f}, moment order limit = {order_limit:.4f}")
for k in (3.5, 5.0):
    print(f"order limit at kurtosis {k}: {-1/coefficients(skew, k)[2]-1:.2f}")
print(f"deep/shallow tail amplitude ratio = {np.exp(np.pi*f.G):.3e}")
for n in (6, 10, 12, 14):
    print(f"central moment {n} = {M[n]:.5g} straggle^{n}")
print(f"share of moment 14 beyond 1000 straggles = {far_share:.3f}")
print(f"order 15, deep side: growth per decade = {decade_growth:.3f}")
print(f"b2=0 case: kurtosis {3+1.5*skew**2:.3f}, slope limit {1/a3:.3f}"
      " per straggle")
print(f"b2>0 case, kurtosis 3: b2 = {b21:.4f}, support {left:.3f}"
      f" to {right:.3f} straggles")
print(f"rough inputs: boron {energy_keV:.0f} keV, range {Rp:.0f} nm,"
      f" straggle {width:.0f} nm")
print(f"dose {dose:.1e} cm^-2, background {background:.1e} cm^-3")
print(f"peak: depth {Rp+a*width:.1f} nm, {conc(Rp+a*width):.3e} cm^-3")
print(f"shortest decay length {L_min*width:.2f} nm at depth"
      f" {Rp+s_min*width:.1f} nm (s = {s_min:.3f})")
for s in (3.0, 4.0, 5.0, 10.0, 100.0, 1000.0):
    print(f"s={s:.0f}: depth {Rp+s*width:.0f} nm, decay length"
          f" {-width/f.slope(s):.2f} nm, local exponent {-s*f.slope(s):.2f}")
for s in (3.0, 4.0, 5.0, 10.0):
    print(f"s={s:.0f}: concentration {conc(Rp+s*width):.3e} cm^-3")
print(f"s=10: density / exponential continuation = {excess_10:.3g}")
print(f"depth at background, Pearson IV alone = {x_plain:.1f} nm")
print(f"fraction above the surface = {100*lost:.3f} %")
print(f"share of fourth moment above surface = {100*fourth_lost:.1f} %")
print(f"electronic stopping at full energy = {stopping(E0):.1f} eV/nm")
print(f"depth ceiling = {ceiling:.0f} nm (s = {s_ceiling:.2f})")
print(f"model ions beyond ceiling = {ions_beyond:.3g} cm^-2")
print(f"deep-side share beyond ceiling: order 4 {deep4:.2e},"
      f" order 14 {deep14:.3f}")
print(f"cut profile: mean depth {Rp+width*mean_cut:.2f} nm,"
      f" straggle {width*np.sqrt(var_cut):.2f} nm")
print(f"cut profile: skewness {third_cut/var_cut**1.5:.3f},"
      f" kurtosis {fourth_cut/var_cut**2:.3f}")
print(f"rough channelling: {100*channel_fraction:.0f} % of dose,"
      f" decay length {channel_length:.0f} nm")
print(f"channelled concentration at s=4: {channelled(Rp+4*width):.2e} cm^-3")
print(f"depth at background with channelling = {x_channel:.1f} nm")
print(f"rough anneal: D {diffusivity:.1e} cm^2/s, {anneal_time:.0f} s,"
      f" rms spread {spread:.2f} nm")
print(f"depth at background after that anneal = {x_anneal:.1f} nm")
print(f"depth with rough enhanced spread {enhanced_spread:.0f} nm"
      f" = {x_enhanced:.1f} nm")
print("every check passed")
```

It prints:

```
skewness -0.5, kurtosis 4.0 (dimensionless)
a = 0.18421, b0 = -0.80263, b2 = -0.065789 (straggle units)
q = 0.42105, G = -5.7750 (dimensionless)
tail exponent p = 15.2000, moment order limit = 14.2000
order limit at kurtosis 3.5: 55.00
order limit at kurtosis 5.0: 7.92
deep/shallow tail amplitude ratio = 1.320e-08
central moment 6 = 42.598 straggle^6
central moment 10 = 79214 straggle^10
central moment 12 = 1.8925e+07 straggle^12
central moment 14 = 1.338e+11 straggle^14
share of moment 14 beyond 1000 straggles = 0.570
order 15, deep side: growth per decade = 6.310
b2=0 case: kurtosis 3.375, slope limit 4.000 per straggle
b2>0 case, kurtosis 3: b2 = 0.0833, support -6.359 to 2.359 straggles
rough inputs: boron 40 keV, range 140 nm, straggle 50 nm
dose 1.0e+14 cm^-2, background 1.0e+15 cm^-3
peak: depth 149.2 nm, 8.606e+18 cm^-3
shortest decay length 14.52 nm at depth 320.4 nm (s = 3.607)
s=3: depth 290 nm, decay length 14.95 nm, local exponent 10.03
s=4: depth 340 nm, decay length 14.66 nm, local exponent 13.65
s=5: depth 390 nm, decay length 15.85 nm, local exponent 15.78
s=10: depth 640 nm, decay length 28.22 nm, local exponent 17.72
s=100: depth 5140 nm, decay length 320.73 nm, local exponent 15.59
s=1000: depth 50140 nm, decay length 3280.91 nm, local exponent 15.24
s=3: concentration 3.714e+16 cm^-3
s=4: concentration 1.216e+15 cm^-3
s=5: concentration 4.494e+13 cm^-3
s=10: concentration 2.944e+08 cm^-3
s=10: density / exponential continuation = 228
depth at background, Pearson IV alone = 342.9 nm
fraction above the surface = 0.909 %
share of fourth moment above surface = 40.5 %
electronic stopping at full energy = 129.9 eV/nm
depth ceiling = 616 nm (s = 9.52)
model ions beyond ceiling = 2.02e+03 cm^-2
deep-side share beyond ceiling: order 4 2.06e-07, order 14 0.133
cut profile: mean depth 141.57 nm, straggle 47.34 nm
cut profile: skewness -0.205, kurtosis 3.008
rough channelling: 3 % of dose, decay length 60 nm
channelled concentration at s=4: 1.78e+16 cm^-3
depth at background with channelling = 512.9 nm
rough anneal: D 1.5e-14 cm^2/s, 10 s, rms spread 5.48 nm
depth at background after that anneal = 343.9 nm
depth with rough enhanced spread 20 nm = 356.6 nm
every check passed
```
